# The Monomer Condition and the Factor exp(Θ)/S in Vapour Nucleation: test program

```python
# RESULT UNDER TEST
# Shifting the classical capillary work of cluster formation by a constant, so
# that it vanishes for a monomer, multiplies the nucleation rate by exp(Theta)/S.
#   n      number of atoms in a cluster        S      supersaturation ratio
#   Theta  (surface energy of one-atom drop)/kT
#   classical work / kT = Theta n^(2/3) - n ln S
#   shifted work / kT   = Theta (n^(2/3)-1) - (n-1) ln S
# Dimensionless rates use the saturated density as the unit of density and
# s1*sqrt(kT/(2 pi m)) as the unit of the attachment coefficient.
import numpy as np
from scipy import constants as sc
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

MAX_SIZE = 400


def surface_kernel(n):
    """Impingement of point atoms on the surface of a resting drop."""
    return n ** (2 / 3)


def collision_kernel(n):
    """Gas-kinetic collisions of an atom and a drop, both of finite size."""
    return (1 + n ** (1 / 3)) ** 2 * np.sqrt(1 + 1 / n)


def rate_coefficients(theta, S, kernel):
    """Growth of sizes 1..MAX and evaporation of sizes 2..MAX+1."""
    n = np.arange(1, MAX_SIZE + 1, dtype=float)
    growth = kernel(n) * S
    evaporation = kernel(n) * np.exp(theta * ((n + 1) ** (2 / 3) - n ** (2 / 3)))
    return growth, evaporation


def kinetic_rate(theta, S, kernel=surface_kernel):
    """Steady current of the birth-death equations with true monomer density S."""
    g, e = rate_coefficients(theta, S, kernel)
    M = MAX_SIZE
    bands = np.zeros((3, M - 1))
    bands[0, 1:] = -e[1:M - 1]
    bands[1] = g[1:M] + e[:M - 1]
    bands[2, :-1] = -g[1:M - 1]
    source = np.zeros(M - 1)
    source[0] = g[0] * S
    density = solve_banded((1, 1), bands, source)
    return g[M - 1] * density[-1]


def rate_from_work(work, S, kernel=surface_kernel):
    """Inverse of the summed resistances for a given work function (in kT)."""
    n = np.arange(1, MAX_SIZE + 1, dtype=float)
    return S ** 2 / np.sum(np.exp(work(n)) / kernel(n))


def classical_work(theta, S):
    return lambda n: theta * n ** (2 / 3) - n * np.log(S)


def closed_classical(theta, S):
    barrier = 4 * theta ** 3 / (27 * np.log(S) ** 2)
    return S ** 2 * np.sqrt(theta / (9 * np.pi)) * np.exp(-barrier)


# ---------- rough parameters: silver vapour in inert-gas condensation ----------
T = 1300.0                      # K
sigma = 0.9                     # J/m^2
volume = 0.019e-27              # m^3 per atom
mass = 108 * sc.atomic_mass     # kg
p_sat = 0.01 * sc.torr          # Pa
S = 100.0
p_argon = 10 * sc.torr          # Pa
mass_argon = 40 * sc.atomic_mass
kT = sc.k * T
s1 = (36 * np.pi) ** (1 / 3) * volume ** (2 / 3)
theta = s1 * sigma / kT
lnS = np.log(S)
factor = np.exp(theta) / S

# ---------- tests of the rate factor and of the closed rate ----------
worst_sum = worst_closed = 0.0
for th, s in [(8.0, 5.0), (12.0, 20.0), (theta, 40.0), (theta, S)]:
    for kernel in (surface_kernel, collision_kernel):
        ratio = kinetic_rate(th, s, kernel) / rate_from_work(
            classical_work(th, s), s, kernel)
        worst_sum = max(worst_sum, abs(ratio * s / np.exp(th) - 1))
    ratio = kinetic_rate(th, s) / closed_classical(th, s)
    worst_closed = max(worst_closed, abs(ratio * s / np.exp(th) - 1))
assert worst_sum < 1e-7
assert worst_closed < 0.02      # saddle-point approximation of the sum

# ---------- critical size and barrier by direct maximisation ----------
n_crit = (2 * theta / (3 * lnS)) ** 3
barrier_cl = 4 * theta ** 3 / (27 * lnS ** 2)
top = minimize_scalar(lambda n: -classical_work(theta, S)(n),
                      bounds=(1.5, 200), method="bounded",
                      options={"xatol": 1e-8})
assert abs(top.x / n_crit - 1) < 1e-4
assert abs(-top.fun / barrier_cl - 1) < 1e-9
barrier_sc = barrier_cl - theta + lnS

# ---------- equilibrium built from rate coefficients; mass action ----------
sizes = np.arange(2, 61, dtype=float)
reduced = []
for s in (3.0, S):
    g, e = rate_coefficients(theta, s, surface_kernel)
    log_density = np.log(s) + np.cumsum(np.log(g / e))[:59]
    shifted = theta * (sizes ** (2 / 3) - 1) - (sizes - 1) * np.log(s)
    assert np.allclose(log_density, np.log(s) - shifted, atol=1e-9)
    reduced.append(log_density - sizes * np.log(s))
assert np.allclose(reduced[0], reduced[1], atol=1e-9)

# ---------- slope of the rate with supersaturation ----------
step = 1e-3
slope = (np.log(kinetic_rate(theta, S * np.exp(step)))
         - np.log(kinetic_rate(theta, S * np.exp(-step)))) / (2 * step)
slope_cl = (np.log(rate_from_work(classical_work(theta, S * np.exp(step)),
                                  S * np.exp(step)))
            - np.log(rate_from_work(classical_work(theta, S * np.exp(-step)),
                                    S * np.exp(-step)))) / (2 * step)
assert abs(slope - (n_crit + 1)) < 0.3      # closed rate is a saddle-point result
assert abs(slope_cl - (n_crit + 2)) < 0.3

# ---------- another work that vanishes for a monomer: different factor ----------
other = rate_from_work(lambda n: theta * (n - 1) ** (2 / 3) - (n - 1) * lnS, S)
other_factor = other / rate_from_work(classical_work(theta, S), S)
assert 0.2 < other_factor < 5 and factor > 1e3

# ---------- rates in physical units ----------
N_sat = p_sat / kT
N1 = S * N_sat


def classical_rate(s, tension=sigma):
    """Classical rate in cm^-3 s^-1."""
    th = s1 * tension / kT
    prefactor = volume * (s * N_sat) ** 2 * np.sqrt(2 * tension / (np.pi * mass))
    return 1e-6 * prefactor * np.exp(-4 * th ** 3 / (27 * np.log(s) ** 2))


def shifted_rate(s, tension=sigma):
    return classical_rate(s, tension) * np.exp(s1 * tension / kT) / s


J_cl, J_sc = classical_rate(S), shifted_rate(S)
rate_unit = 1e-6 * s1 * np.sqrt(kT / (2 * np.pi * mass)) * N_sat ** 2
J_kin = kinetic_rate(theta, S) * rate_unit
assert abs(J_kin / J_sc - 1) < 0.02         # saddle-point approximation
S_onset_cl = brentq(lambda s: np.log(classical_rate(s)), 5, 500)
S_onset_sc = brentq(lambda s: np.log(shifted_rate(s)), 5, 500)

# ---------- neglected effects ----------
tension_up = shifted_rate(S, 1.05 * sigma) / J_sc
tension_down = shifted_rate(S, 0.95 * sigma) / J_sc
r1 = (3 * volume / (4 * np.pi)) ** (1 / 3)
r_crit = r1 * n_crit ** (1 / 3)
delta = 0.02e-9                              # m, rough curvature length


def curved_rate(d):
    """Surface tension sigma/(1+2d/r), work still zero for the monomer."""
    def surface(n):
        return theta * n ** (2 / 3) / (1 + 2 * d / (r1 * n ** (1 / 3)))
    return rate_from_work(lambda n: surface(n) - surface(1.0) - (n - 1) * lnS, S)


curve_plus = curved_rate(delta) / kinetic_rate(theta, S)
curve_minus = curved_rate(-delta) / kinetic_rate(theta, S)
collision_gain = kinetic_rate(theta, S, collision_kernel) / kinetic_rate(theta, S)

# real dimer: rough bond energy, bond length and vibration quantum
bond_energy, bond_length, quantum = 1.6 * sc.e, 0.25e-9, 0.024 * sc.e
wavelength = sc.h / np.sqrt(2 * np.pi * mass * kT)
B_rot = sc.hbar ** 2 / (mass * bond_length ** 2)
levels = np.arange(0, 3000, dtype=float)
q_rot = np.sum((2 * levels + 1) * np.exp(-B_rot * levels * (levels + 1) / kT)) / 2
assert abs(q_rot / (kT / (2 * B_rot)) - 1) < 1e-3
q_vib = 1 / (1 - np.exp(-quantum / kT))
K_dimer = (wavelength ** 3 * 2 ** 1.5 / 4 * q_rot * q_vib
           * np.exp(bond_energy / kT))       # atoms are doublets, dimer a singlet
dimer_real = K_dimer * N1
dimer_capillary = S * np.exp(-theta * (2 ** (2 / 3) - 1))

# latent heating: heat per attached atom in kT, argon impacts per silver impact
latent = 2.7 * sc.e                          # J per atom, rough
q_heat = latent / kT - 0.5 - lnS
R_argon = p_argon / (S * p_sat) * np.sqrt(mass / mass_argon)
heat_factor = 1 / (1 + q_heat ** 2 / (2 * (1 + R_argon)))
drive = 1e-4                                 # small isothermal net growth


def heat_balance(t):
    """t = cluster temperature / gas temperature; nonlinear evaporation."""
    leaving = (1 - drive) * np.exp(q_heat * (1 - 1 / t))
    return (1 - leaving) * q_heat - 2 * (t - 1) * (leaving + R_argon)


t_hot = brentq(heat_balance, 1.0, 1.1, xtol=1e-15)
net_growth = 1 - (1 - drive) * np.exp(q_heat * (1 - 1 / t_hot))
assert abs(net_growth / drive / heat_factor - 1) < 0.01

# ---------- output ----------
print(f"temperature: {T:.0f} K; kT: {kT / sc.e:.4f} eV")
print(f"surface tension: {sigma:.2f} J/m^2")
print(f"atomic volume: {volume * 1e27:.4f} nm^3; mass: {mass / sc.atomic_mass:.0f} u")
print(f"saturation pressure: {p_sat / sc.torr:.3f} Torr")
print(f"supersaturation S: {S:.0f}; ln S: {lnS:.4f}")
print(f"silver pressure: {S * p_sat / sc.torr:.2f} Torr")
print(f"argon pressure: {p_argon / sc.torr:.1f} Torr; mass: "
      f"{mass_argon / sc.atomic_mass:.0f} u")
print(f"monomer density N1: {N1 * 1e-6:.3e} cm^-3")
print(f"one-atom drop: area {s1 * 1e18:.4f} nm^2, radius {r1 * 1e9:.4f} nm")
print(f"one-atom surface energy: {s1 * sigma / sc.e:.3f} eV")
print(f"Theta: {theta:.3f}; exp(Theta): {np.exp(theta):.3e}")
print(f"classical law at n=1, relative to N1: {S * np.exp(-theta):.3e}")
print(f"rate factor exp(Theta)/S: {factor:.3e}")
print(f"lower bound exp(Theta/3): {np.exp(theta / 3):.1f}")
print(f"critical size: {n_crit:.2f} atoms; radius: {r_crit * 1e9:.3f} nm")
print(f"classical barrier: {barrier_cl:.2f} kT = {barrier_cl * kT / sc.e:.3f} eV")
print(f"shifted barrier: {barrier_sc:.2f} kT = {barrier_sc * kT / sc.e:.3f} eV")
print(f"classical rate: {J_cl:.3e} cm^-3 s^-1")
print(f"shifted rate, closed formula: {J_sc:.3e} cm^-3 s^-1")
print(f"rate from birth-death equations: {J_kin:.3e} cm^-3 s^-1")
print(f"largest error of factor, kinetics against sum: {worst_sum:.1e}")
print(f"largest error of closed formula: {100 * worst_closed:.2f} %")
print(f"slope dlnJ/dlnS: shifted {slope:.3f}, classical {slope_cl:.3f}")
print(f"S for 1 cm^-3 s^-1: classical {S_onset_cl:.1f}, shifted {S_onset_sc:.1f}")
print(f"factor for surface term (n-1)^(2/3): {other_factor:.3f}")
print(f"rate change, tension +5 %: {tension_up:.3e}; -5 %: {tension_down:.3e}")
print(f"curvature length: {delta * 1e9:.3f} nm")
print(f"rate change, length positive: {curve_plus:.3e}; negative: {curve_minus:.3e}")
print(f"rate change, gas-kinetic collisions: {collision_gain:.3f}")
print(f"dimer input: {bond_energy / sc.e:.1f} eV, {bond_length * 1e9:.2f} nm, "
      f"{quantum / sc.e * 1e3:.0f} meV")
print(f"dimer partition functions: rotation {q_rot:.0f}, vibration {q_vib:.2f}")
print(f"thermal wavelength of the atom: {wavelength * 1e12:.3f} pm")
print(f"dimer/monomer ratio: molecular {dimer_real:.2e}, "
      f"capillary {dimer_capillary:.2e}")
print(f"rate change if anchored at the dimer: {dimer_real / dimer_capillary:.2f}")
print(f"latent heat: {latent / sc.e:.1f} eV; heat per attached atom: {q_heat:.2f} kT")
print(f"argon impacts per silver impact: {R_argon:.2f}")
print(f"rate change from latent heating, linear estimate: {heat_factor:.4f}")
print("all good")
```

Running it gives:

```
temperature: 1300 K; kT: 0.1120 eV
surface tension: 0.90 J/m^2
atomic volume: 0.0190 nm^3; mass: 108 u
saturation pressure: 0.010 Torr
supersaturation S: 100; ln S: 4.6052
silver pressure: 1.00 Torr
argon pressure: 10.0 Torr; mass: 40 u
monomer density N1: 7.428e+15 cm^-3
one-atom drop: area 0.3443 nm^2, radius 0.1655 nm
one-atom surface energy: 1.934 eV
Theta: 17.266; exp(Theta): 3.153e+07
classical law at n=1, relative to N1: 3.172e-06
rate factor exp(Theta)/S: 3.153e+05
lower bound exp(Theta/3): 315.9
critical size: 15.62 atoms; radius: 0.414 nm
classical barrier: 35.96 kT = 4.028 eV
shifted barrier: 23.30 kT = 2.610 eV
classical rate: 4.527e+05 cm^-3 s^-1
shifted rate, closed formula: 1.427e+11 cm^-3 s^-1
rate from birth-death equations: 1.422e+11 cm^-3 s^-1
largest error of factor, kinetics against sum: 1.0e-14
largest error of closed formula: 0.50 %
slope dlnJ/dlnS: shifted 16.615, classical 17.615
S for 1 cm^-3 s^-1: classical 54.4, shifted 34.7
factor for surface term (n-1)^(2/3): 1.044
rate change, tension +5 %: 8.393e-03; -5 %: 6.939e+01
curvature length: 0.020 nm
rate change, length positive: 3.433e+02; negative: 1.953e-03
rate change, gas-kinetic collisions: 2.033
dimer input: 1.6 eV, 0.25 nm, 24 meV
dimer partition functions: rotation 9045, vibration 5.19
thermal wavelength of the atom: 4.659 pm
dimer/monomer ratio: molecular 3.97e-02, capillary 3.94e-03
rate change if anchored at the dimer: 10.09
latent heat: 2.7 eV; heat per attached atom: 19.00 kT
argon impacts per silver impact: 16.43
rate change from latent heating, linear estimate: 0.0881
all good
```
